# Why remote donors need a gate for a finite potential variance

Suppose the potential landscape in a modulation-doped channel is to be simulated by scattering donors at random over a lateral cell. One must decide whether the gate has to be part of the electrostatics, or whether it is enough to enlarge the cell until the rms potential settles. If the donors are uncorrelated and the channel does not screen, it never settles: the variance grows as the logarithm of the cell size. An infinite parallel metal gate removes the growth, and its distance then enters the answer.

## Model and the weight of each donor

Donors of charge $+e$ lie in a plane with mean areal density $N$, at independent, uniformly random positions. The channel is a parallel plane at distance $d>0$. The dielectric constant $\varepsilon_r$ is uniform, $\varepsilon=\varepsilon_0\varepsilon_r$, and the channel electrons do not respond to the donors; this is the meaning of "unscreened".

A donor at lateral distance $r$ shifts the potential energy of a channel electron by $-v(r)$, with

$$v(r)=\frac{C}{\sqrt{r^2+d^2}},\qquad C=\frac{e^2}{4\pi\varepsilon}.$$

The sign drops out of the variance. Divide the donor plane into small elements $d^2r$. Each holds one donor with probability $N\,d^2r$ and otherwise none, so its occupation has variance $N\,d^2r$ to first order. The elements are independent and their variances add:

$$\mathrm{Var}\,U=N\int v(r)^2\,d^2r .$$

## First contribution: donors out to radius $R$

Without a gate, donors inside a disc of radius $R$ give

$$\mathrm{Var}\,U=NC^2\int_0^R\frac{2\pi r\,dr}{r^2+d^2}=\pi NC^2\ln\!\left(1+\frac{R^2}{d^2}\right)=\frac A2\ln\!\left(1+\frac{R^2}{d^2}\right),$$

$$A=2\pi NC^2=\frac{Ne^4}{8\pi\varepsilon^2}.$$

For $R\gg d$ this is $A\ln(R/d)$, which has no limit. Every doubling of $R$ adds $A\ln2$. The reason is a balance of two powers. The ring between $R$ and $2R$ holds $3\pi NR^2$ donors on average, so its number fluctuates by $\sqrt{3\pi N}\,R$. Each donor there contributes about $C/R$. The product does not depend on $R$: distant rings count as much as near ones, and there are infinitely many of them.

## Second contribution: the total number of donors

One might blame the fluctuating total charge. To isolate it, fix the number in the disc at $M=N\pi R^2$, still with independent positions. The variance is then $M(\langle v^2\rangle-\langle v\rangle^2)$, where

$$\langle v\rangle=\frac1{\pi R^2}\int_0^R\frac{2\pi r\,C\,dr}{\sqrt{r^2+d^2}}=\frac{2C}{R^2}\left(\sqrt{R^2+d^2}-d\right).$$

The term $M\langle v^2\rangle$ is the previous result. The subtracted term is

$$M\langle v\rangle^2=4\pi NC^2\,\frac{(\sqrt{R^2+d^2}-d)^2}{R^2}<4\pi NC^2=2A,$$

because $\sqrt{R^2+d^2}-d<R$. Fixing the total removes a bounded amount, and the logarithm survives. It comes from the uneven distribution of donors over all large scales.

An even density on large scales, by contrast, removes the logarithm. Put one donor at random in each square cell of side $a=N^{-1/2}$. If $d$ is well above $a$, $v$ is nearly linear across every cell, and a uniform coordinate has variance $a^2/12$, so a cell contributes $(a^2/12)|\nabla v|^2$. With $N$ cells per unit area and $Na^2=1$,

$$\mathrm{Var}\,U\approx\frac{C^2}{12}\int_0^\infty\frac{2\pi r\,r^2\,dr}{(r^2+d^2)^3}=\frac{\pi C^2}{24d^2}.$$

The integral converges because $|\nabla v|^2$ falls as $r^{-4}$.

## Third contribution: long waves and local differences

For lateral wave number $q>0$, Poisson's equation for one donor at height $z_0$ reads

$$\varepsilon\left(-\frac{d^2v}{dz^2}+q^2v\right)=e^2\,\delta(z-z_0).$$

The decaying solution is $Be^{-q|z-z_0|}$. Its slope drops by $2qB$ at the donor, so $2\varepsilon qB=e^2$, and at the channel

$$v(q)=\frac{e^2}{2\varepsilon q}e^{-qd}.$$

Parseval's theorem turns the variance into

$$N\int\frac{d^2q}{(2\pi)^2}\,v(q)^2=\frac{N}{2\pi}\int_0^\infty q\,\frac{e^4e^{-2qd}}{4\varepsilon^2q^2}\,dq=A\int_0^\infty\frac{e^{-2qd}}q\,dq .$$

The divergence sits at $q\to0$. Such long waves hardly change the difference between two channel points a distance $\rho$ apart. For a difference, $v(q)^2$ is multiplied by $|1-e^{i\mathbf q\cdot\boldsymbol\rho}|^2$, whose angular average is $2[1-J_0(q\rho)]$. We therefore need

$$I(a)=\int_0^\infty e^{-aq}\,\frac{1-J_0(q\rho)}q\,dq,\qquad \frac{dI}{da}=-\frac1a+\frac1{\sqrt{a^2+\rho^2}},$$

where the derivative uses the Laplace transform of $J_0$. Integration gives $I=\ln[(a+\sqrt{a^2+\rho^2})/a]$ plus a constant. Since $I\to0$ as $a\to\infty$, the constant is $-\ln2$. With $a=2d$,

$$\langle[U(\rho)-U(0)]^2\rangle=2A\ln\frac{2d+\sqrt{4d^2+\rho^2}}{4d}.$$

Here $U$ is measured from its ensemble mean, so this is the variance of the difference. An uncompensated disc of donors also has a mean lateral field away from its centre: at a tenth of a large radius it gives 35 meV over 100 nm for the values used below, and it does not fall as $R$ grows. The variance of the difference is finite for every finite $\rho$ and grows logarithmically for $\rho\gg d$. What diverges is the variance about the ensemble mean, not the roughness within a given region.

## Fourth contribution: the gate

Put an infinite metal plane at $z=0$, the donors at depth $z_0$ and the channel at depth $h$, so $d=|h-z_0|$. The metal is an equipotential, so each component with $q>0$ must vanish on it. Grounding fixes the remaining uniform offset. Adding the source-free solution $e^{-qz}$ with the coefficient that cancels the potential at $z=0$ gives

$$v_g(q)=\frac{e^2}{2\varepsilon q}\left[e^{-qd}-e^{-qs}\right],\qquad s=h+z_0 .$$

The second term is the image charge. As $q\to0$ the bracket tends to $q(s-d)$, which cancels the dangerous $1/q$:

$$v_g(0)=\frac{e^2(s-d)}{2\varepsilon}=\frac{e^2\min(h,z_0)}{\varepsilon}.$$

A very broad excess of donors and its mirror charge on the gate form a parallel-plate capacitor, whose potential does not grow with its width.

The variance is now

$$\mathrm{Var}\,U=A\int_0^\infty\frac{dq}q\left[e^{-2qd}-2e^{-q(d+s)}+e^{-2qs}\right].$$

Group the bracket as $[e^{-2qd}-e^{-q(d+s)}]-[e^{-q(d+s)}-e^{-2qs}]$ and use the Frullani integral $\int_0^\infty(e^{-\alpha q}-e^{-\beta q})\,dq/q=\ln(\beta/\alpha)$ on each pair:

$$\mathrm{Var}\,U=A\left[\ln\frac{d+s}{2d}-\ln\frac{2s}{d+s}\right]=A\ln\frac{(d+s)^2}{4ds}.$$

Since $d+s=2\max(h,z_0)$ and $ds=|h^2-z_0^2|$,

$$\boxed{\mathrm{Var}\,U=A\ln\frac{\max(h,z_0)^2}{|h^2-z_0^2|}}$$

In real space the donor and its image give

$$C\left[\frac1{\sqrt{r^2+d^2}}-\frac1{\sqrt{r^2+s^2}}\right]\simeq\frac{C(s^2-d^2)}{2r^3}=\frac{2Chz_0}{r^3}\qquad(r\gg s).$$

Donors beyond a large radius $R$ therefore contribute

$$N\int_R^\infty\frac{4C^2h^2z_0^2}{r^6}\,2\pi r\,dr=\frac{2\pi NC^2h^2z_0^2}{R^4}=A\,\frac{h^2z_0^2}{R^4}.$$

Each further doubling of $R$ now adds sixteen times less, instead of the same amount.

Three limits show what the gate does when the donors lie between it and the channel, $z_0=h-d$.

- Gate far away, $h\gg d$ at fixed $d$: the argument $h^2/[d(2h-d)]$ tends to $h/2d$, so $\mathrm{Var}\,U\to A\ln(h/2d)$. The gate acts as a cutoff radius $h/2$, and removing it restores the divergence.
- Donors close to the gate, $z_0\ll h$: $\mathrm{Var}\,U\to A\,z_0^2/h^2$, because each donor and its image nearly cancel.
- Donors close to the channel, $d\to0$: the result diverges again, now from the nearest point charges. The gate does not cure this, and the model of a channel of zero thickness fails there.

## Weighing the contributions in numbers

Take rough GaAs/AlGaAs values: $N=10^{12}$ cm$^{-2}$ $=0.01$ nm$^{-2}$, $\varepsilon_r=12.9$, $h=90$ nm, $z_0=60$ nm, $d=30$ nm. Then $C=0.1116$ eV nm and

$$A=2\pi(0.01)(0.1116)^2\ \mathrm{eV^2}\approx783\ \mathrm{meV^2}.$$

With the gate, $\ln[8100/(30\times150)]=\ln1.8=0.588$. The variance is $460$ meV$^2$ and the rms potential is $21.5$ meV (0.0215 eV). Donors within $r<h$ supply 84% of this variance.

Without the gate, and with the same dielectric everywhere, each doubling of $R$ adds 543 meV$^2$, more than the whole gated variance. The rms value is 52.4 meV for a disc of radius 1 µm, 90.3 meV for 1 mm and 116.5 meV for 1 m. The growth is slow but does not stop. With the gate kept and $d$ fixed, placing it 0.9, 9 and 90 µm above the channel gives 46, 63 and 76 meV. The ungated rms difference between points 100 nm apart is 25 meV.

Fixing the donor number in a disc of radius 600 nm lowers the ungated rms from 48.4 to 30.5 meV. One donor per 10 nm cell lowers it to 1.34 meV, and enlarging the square from half-side 500 to 1000 nm changes this by only 0.003 meV. The estimate $(C/d)\sqrt{\pi/24}$ gives 1.35 meV.

The boxed formula was tested against direct integration over donors and images, with agreement to one part in $10^6$ for this geometry. Random ensembles of 6000 samples, with donors out to 600 nm, gave 21.8 meV with the gate, 49.3 meV without it and 30.6 meV at fixed number. The sampling error of these rms values is about 1%. The first two share the same donors and both lie about 2% high, roughly two standard errors.

## What a real structure changes

At low temperature the assumption that fails most severely is the inert channel. Let $D=\partial n/\partial\mu$ be the channel's response at electron density $n$. A total potential $U_s$ induces the density $-DU_s$, which acts back through $G(q)=e^2(1-e^{-2qh})/(2\varepsilon q)$, the gated response with source and channel at the same depth. Hence $U_s=U-GDU_s$, or $U_s=U/(1+GD)$. For $n=3\times10^{11}$ cm$^{-2}$, effective mass $0.067\,m_e$ and one subband, the gated rms falls from 21.5 to 1.9 meV at 4.2 K and to 4.5 meV at 300 K. These values are for a sheet of zero thickness and uncorrelated donors. A channel whose electrons sit on average 10 nm from the interface screens less and gives 2.3 and 5.1 meV, while donor charges free to rearrange at 300 K would lower the second value. The first is well below the Fermi energy of 10.7 meV and the second well below $kT=26$ meV, so linear screening is reasonable at the rms level.

Screening also removes the divergence by itself. Without the gate $GD=q_s/q$ with $q_s=e^2D/2\varepsilon$, so $1/q$ in $v(q)$ becomes $1/(q+q_s)$. With the same dielectric continued above the channel, the ungated values are 2.1 and 5.0 meV. At this fixed $n$, the gate matters little once the channel screens. It is decisive for the bare potential, and so also where the channel is depleted over a wide area. Around a small depleted spot, the remaining channel electrons cut off the long waves even without a gate.

The ungated, unscreened values also assume that the semiconductor continues above the channel. If removing the gate leaves a bare surface in air whose charge does not respond, the potential of distant donors is larger by the factor $2\varepsilon_r/(\varepsilon_r+1)\approx1.86$, and each doubling of $R$ adds about 3.4 times more variance. The growth remains logarithmic. Surface states that can exchange charge would instead act partly like a gate.

Donor correlations can also lower the rms strongly. If charges can move among the donor sites until they freeze near 100 K, their repulsion suppresses long waves. A linear-response estimate, with the channel empty during freezing and far more donor sites than charges, gives 3.2 meV for the gated, unscreened rms. With 90% of the sites ionized the value rises to about 5 meV or more, and when all are ionized nothing can move and the full 21.5 meV remains. A populated channel would weaken the repulsion and raise this value. The 3.2 meV is only an estimate, since the repulsion at the mean spacing, $C/(10\ \mathrm{nm})\approx11$ meV, exceeds $kT\approx9$ meV.

The remaining corrections, each applied alone to the gated, unscreened 21.5 meV, are small. A barrier dielectric constant of 12.0 gives 22.4 meV, and a channel whose electrons sit on average 10 nm from the interface gives 21.6 meV. With no field below the channel, the mean field between gate and donors is $e(N-n)/\varepsilon=0.10$ MV/cm. With the channel depleted it rises to $eN/\varepsilon=0.14$ MV/cm, about a third of a rough breakdown field of 0.4 MV/cm. The formula also assumes an infinite gate; donors beyond the edge of a finite one lack the full image charge. Below the centre of an isolated grounded disc of radius $a$ in the same dielectric, a distant donor keeps the fraction $(2/\pi)\arctan(h/a)$ of its $C/r$ potential. The logarithm then returns with $A$ multiplied by the square of this fraction: each doubling of $R$ adds 26 meV$^2$ for $a=250$ nm, 1.8 meV$^2$ for 1 µm and 0.07 meV$^2$ for 5 µm.

## Table of computed values

```
Donor density N: 1.00e+12 cm^-2
Channel density n: 3.00e+11 cm^-2
Channel depth h: 90 nm
Donor depth z0: 60 nm
Donor-channel distance d: 30 nm
Dielectric constant: 12.9
Effective mass: 0.067 m_e
C = e^2/(4 pi eps): 0.1116 eV nm
A: 782.9 meV^2
sqrt(A): 27.98 meV
Variance added per doubling of R: 542.7 meV^2
No gate, rms, disc radius 1 um: 52.4 meV
No gate, rms, disc radius 1 mm: 90.3 meV
No gate, rms, disc radius 1 m: 116.5 meV
Gate: logarithm: 0.5878
Gate: variance: 460.2 meV^2
Gate: rms: 21.45 meV
Gate: magnitude of mean energy: 0.842 eV
Ungated disc radius with same variance: 44.9 nm
Gate: variance share from donors within r<h: 84.3 %
Gate at 900 nm, same d, rms: 46.19 meV
Gate at 9000 nm, same d, rms: 62.64 meV
Gate at 90000 nm, same d, rms: 75.67 meV
Monte Carlo rms, no gate, R=150 nm: 36.5 meV
Formula rms, no gate, R=150 nm: 35.7 meV
Monte Carlo rms, no gate, R=600 nm: 49.3 meV
Formula rms, no gate, R=600 nm: 48.4 meV
Monte Carlo rms, gate, R=600 nm: 21.8 meV
Monte Carlo rms, fixed number, R=600 nm: 30.6 meV
Formula rms, fixed number, R=600 nm: 30.5 meV
One donor per cell, rms, half-side 500 nm: 1.338 meV
One donor per cell, rms, half-side 1000 nm: 1.341 meV
No gate, rms difference over 100 nm: 24.6 meV
Fermi energy at T=0: 10.7 meV
Thermal energy kT at 4.2 K: 0.36 meV
Screened rms, gate, 4.2 K: 1.91 meV
Screened rms, no gate, 4.2 K: 2.06 meV
Thermal energy kT at 300.0 K: 25.85 meV
Screened rms, gate, 300.0 K: 4.52 meV
Screened rms, no gate, 300.0 K: 4.99 meV
Barrier dielectric constant (rough): 12.0
Unscreened rms, gate, dielectric step: 22.41 meV
Mean electron distance from interface (rough): 10 nm
Unscreened rms, gate, finite channel width: 21.58 meV
Donor freezing temperature (rough): 100 K
Unscreened rms, gate, correlated donors (estimate): 3.22 meV
Mean field between gate and donors: 0.098 MV/cm
Breakdown field (rough): 0.4 MV/cm
```
